# How much dispersion attraction does a finite slab lose?: a numerical check

```python
"""
Result under test: for an adsorbate at height z above a continuum substrate
with pair attraction C6/r^6, keeping only thickness D loses the fraction
(z/(z+D))^3 of the half-space attraction.
z: height above continuum boundary (half a layer above the top nuclei)
D: kept thickness; s = z + D; n: atom density; C6: pair coefficient
Lengths in nm, energies in meV unless a name says eV.
Energies are positive attraction strengths. Parameters are round model values
in the rough regime of trimethylaluminium on silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import zeta

z, D = 0.3, 0.9
s = z + D
n, C6 = 50.0, 0.2
spacing, layers = 0.15, 6
temperature = 500.0
cluster_radius = 0.9
damping_radius = 0.3
c8_over_c6 = 0.1
half_spread = 0.1
vacuum_gap = 1.5
eps_static = 12.0
alpha_molecule = 0.008      # polarizability volume, nm^3
oscillator_eV = 10.0        # resonance of molecule and of substrate atom


def attraction(kernel, near, far=np.inf, radius=np.inf):
    """Integrate kernel(r) over a cylinder or slab between two depths."""
    def sheet(u):
        return quad(lambda t: 2*np.pi*t*u*u*kernel(u*np.sqrt(1 + t*t)),
                    0, radius/u)[0]
    return near*quad(lambda v: sheet(near*v), 1, far/near)[0]


def r6(r):
    return r**-6.0


# Half-space, slab and lost fraction
half_numeric = attraction(r6, z)
slab_numeric = attraction(r6, z, s)
loss = (z/s)**3
E_half = np.pi*n*C6/(6*z**3)
E_lost = np.pi*n*C6/(6*s**3)
assert abs(n*C6*half_numeric/E_half - 1) < 1e-6
assert abs(1 - slab_numeric/half_numeric - loss) < 1e-6
sheet_numeric = quad(lambda p: 2*np.pi*p/(p*p + z*z)**3, 0, np.inf)[0]
assert abs(sheet_numeric*2*z**4/np.pi - 1) < 1e-7

# Force by finite differences of the integrated energies
step = 0.003
force_half = attraction(r6, z - step) - attraction(r6, z + step)
force_slab = (attraction(r6, z - step, s - step)
              - attraction(r6, z + step, s + step))
force_loss = (z/s)**4
assert abs(1 - force_slab/force_half - force_loss) < 1e-5

# Thickness needed for a chosen loss
thickness = {}
for target in (0.01, 0.001):
    thickness[target] = z*(target**(-1/3) - 1)
    kept = attraction(r6, z, z + thickness[target])
    assert abs(1 - kept/half_numeric - target) < 1e-6


# Cylindrical cluster
def cylinder_primitive(u, R):
    return u/(2*R**2*(u*u + R*R)) + np.arctan(u/R)/(2*R**3)


side_loss = 3*z**3*(cylinder_primitive(s, cluster_radius)
                    - cylinder_primitive(z, cluster_radius))
cluster_loss = loss + side_loss
cluster_numeric = attraction(r6, z, s, cluster_radius)
assert abs(1 - cluster_numeric/half_numeric - cluster_loss) < 1e-6

# Discrete planes, with an explicit sum over atoms in diamond (001) stacking
h = z + spacing/2
areal_density = n*spacing
cell = areal_density**-0.5
index = np.arange(-40, 41)
ix, iy = np.meshgrid(index, index)
shifts = [(0, 0), (0.5, 0), (0.5, 0.5), (0, 0.5)]


def plane_sum(k, fx, fy):
    dx, dy = shifts[k % 4]
    rho2 = cell**2*((ix + dx - fx)**2 + (iy + dy - fy)**2)
    return np.sum((rho2 + (h + k*spacing)**2)**-3.0)


def planes_below(first, top_height):
    q = top_height/spacing + first
    return np.pi*areal_density/2*zeta(4, q)/spacing**4


site_sums = np.array([sum(plane_sum(k, i/4, j/4) for k in range(layers))
                      for i in range(4) for j in range(4)])
discrete_slab = planes_below(0, h) - planes_below(layers, h)
# Lateral cut-off and the finite site grid limit this comparison.
assert abs(site_sums.mean()/discrete_slab - 1) < 1e-3
first_removed = np.pi*areal_density/2/(h + layers*spacing)**4
assert abs(plane_sum(layers, 0, 0)/first_removed - 1) < 1e-3
layer_loss = planes_below(layers, h)/planes_below(0, h)
nuclei_loss = planes_below(layers, z)/planes_below(0, z)
site_losses = planes_below(layers, h)/(site_sums + planes_below(layers, h))
discrete_half = C6*planes_below(0, h)


# Short-range damping
def damped(r):
    return 1/(r**6 + damping_radius**6)


damped_half = attraction(damped, z)
damped_loss = attraction(damped, s)/damped_half
assert damped_loss > loss

# Dipole-quadrupole term
r8_half = attraction(lambda r: r**-8.0, z)
assert abs(r8_half*15*z**5/np.pi - 1) < 1e-6
c8_ratio = c8_over_c6*6/(15*z*z)
c8_loss = loss*(1 + c8_over_c6*6/(15*s*s))/(1 + c8_ratio)
assert c8_loss < loss

# Molecule spread over two heights
heights = np.array([z - half_spread, z + half_spread])
spread_loss = np.sum((heights + D)**-3)/np.sum(heights**-3)
assert spread_loss < loss


# Dielectric slab: reflection from boundary conditions at two faces
def reflection(delta, k):
    x = np.exp(-2*k*D)
    return delta*(1 - x)/(1 - delta**2*x)


k_test, eps_test = 1.3, 5.0
e = np.exp(-k_test*D)
# Unknowns: reflected wave, two waves in slab, transmitted wave
matrix = np.array([[1, -1, -1, 0],
                   [-1, -eps_test, eps_test, 0],
                   [0, e, 1/e, -e],
                   [0, eps_test*e, -eps_test/e, -e]])
solution = np.linalg.solve(matrix, np.array([-1, -1, 0, 0]))
delta_test = (eps_test - 1)/(eps_test + 1)
assert abs(solution[0] + reflection(delta_test, k_test)) < 1e-10


def screened_loss(delta):
    m = np.arange(1, 301)
    return (1 - delta**2)*np.sum(delta**(2.0*(m - 1))*(z/(z + m*D))**3)


slab_k = quad(lambda k: k*k*np.exp(-2*k*z)*reflection(0.8, k), 0, np.inf)[0]
half_k = 0.8*quad(lambda k: k*k*np.exp(-2*k*z), 0, np.inf)[0]
assert abs(1 - slab_k/half_k - screened_loss(0.8)) < 1e-6
assert abs(screened_loss(1e-4) - loss) < 1e-7

# One-oscillator response: atomic and dielectric forms must agree
alpha_atom = 3/(4*np.pi*n)*(eps_static - 1)/(eps_static + 2)
solid_eV = oscillator_eV/np.sqrt((eps_static + 2)/3)


def lorentz(w, w0):
    return 1/(1 + (w/w0)**2)


def delta_at(w):
    eps = 1 + (eps_static - 1)*lorentz(w, solid_eV)
    return (eps - 1)/(eps + 1)


for w in (2.0, 15.0):
    eps = 1 + (eps_static - 1)*lorentz(w, solid_eV)
    from_eps = 3/(4*np.pi*n)*(eps - 1)/(eps + 2)
    assert abs(from_eps/(alpha_atom*lorentz(w, oscillator_eV)) - 1) < 1e-10
response_weight = quad(lambda w: lorentz(w, oscillator_eV)*delta_at(w),
                       0, np.inf)[0]
screened_average = quad(lambda w: lorentz(w, oscillator_eV)*delta_at(w)
                        * screened_loss(delta_at(w)),
                        0, np.inf)[0]/response_weight
assert screened_average < loss
C6_model = 1000*3/np.pi*alpha_molecule*alpha_atom*quad(
    lambda w: lorentz(w, oscillator_eV)**2, 0, np.inf)[0]
C6_london = 1000*0.75*alpha_molecule*alpha_atom*oscillator_eV
assert abs(C6_model/C6_london - 1) < 1e-6

# Retardation at the mean distance of removed atoms
mean_removed = attraction(lambda r: r**-5.0, s)/attraction(r6, s)
assert abs(mean_removed/(2*s) - 1) < 1e-5


def retarded_factor(x):
    return np.exp(-2*x)*(2*(1 + x + x*x)**2 + (2 + 2*x)**2)/6


r, kappa = sp.symbols("r kappa", positive=True)
wave = sp.exp(-kappa*r)/r
parallel = sp.diff(wave, r, 2) - kappa**2*wave
perpendicular = sp.diff(wave, r)/r - kappa**2*wave
field_square = (parallel**2 + 2*perpendicular**2)*r**6/6
field_value = float(field_square.subs({r: 1.7, kappa: 0.6}).evalf())
assert abs(field_value/retarded_factor(1.7*0.6) - 1) < 1e-10
hbar_c = const.hbar*const.c/const.e*1e9
retarded = quad(lambda w: lorentz(w, oscillator_eV)**2
                * retarded_factor(w*2*s/hbar_c), 0, np.inf)[0]
retarded /= quad(lambda w: lorentz(w, oscillator_eV)**2, 0, np.inf)[0]
assert 0 < 1 - retarded < 0.05

# Spurious attraction by the nearest periodic slab above
image_gain = attraction(r6, vacuum_gap - z, vacuum_gap - z + D)/half_numeric

# Thermal meaning of the missing energy
kT = const.k*temperature/const.e*1000
residence_factor = np.exp(E_lost/kT)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Height z", z, "nm")
show("Kept thickness D", D, "nm")
show("Distance s = z + D", s, "nm")
show("Atom density n", n, "nm^-3")
show("Pair coefficient C6 used", C6, "meV nm^6")
show("Molecule polarizability volume", alpha_molecule, "nm^3")
show("Substrate atom polarizability volume", alpha_atom, "nm^3")
show("Oscillator energy", oscillator_eV, "eV")
show("C6 from oscillator model", C6_model, "meV nm^6")
show("Half-space attraction", E_half, "meV")
show("Slab attraction", E_half - E_lost, "meV")
show("Lost attraction", E_lost, "meV")
show("Lost fraction, formula", 100*loss, "%", 5)
show("Lost fraction, quadrature",
     100*(1 - slab_numeric/half_numeric), "%", 5)
show("Lost fraction of force", 100*force_loss, "%")
show("Thickness for 1 % loss", thickness[0.01], "nm")
show("Thickness for 0.1 % loss", thickness[0.001], "nm")
show("Temperature", temperature, "K")
show("Thermal energy kT", kT, "meV")
show("Lost attraction / kT", E_lost/kT)
show("Residence time, half-space / slab", residence_factor)
show("Cluster radius", cluster_radius, "nm")
show("Cluster side loss", 100*side_loss, "%")
show("Cluster total loss", 100*cluster_loss, "%")
show("Layer spacing", spacing, "nm")
show("Kept layers", layers)
show("Height above top nuclei h", h, "nm")
show("Half-space attraction, discrete planes", discrete_half, "meV")
show("Loss, discrete planes", 100*layer_loss, "%")
show("Loss, lowest over sampled sites", 100*site_losses.min(), "%")
show("Loss, highest over sampled sites", 100*site_losses.max(), "%")
show("Loss if z is measured from nuclei", 100*nuclei_loss, "%")
show("Damping radius", damping_radius, "nm")
show("Damped half-space attraction", n*C6*damped_half, "meV")
show("Loss with damping", 100*damped_loss, "%")
show("C8/C6", c8_over_c6, "nm^2")
show("C8 / C6 half-space energy ratio", c8_ratio)
show("Loss with C8 term", 100*c8_loss, "%")
show("Molecular half-spread", half_spread, "nm")
show("Loss with spread molecule", 100*spread_loss, "%")
show("Static relative permittivity", eps_static)
show("Solid resonance energy", solid_eV, "eV")
show("Static reflection Delta", delta_at(0.0))
show("Loss at static Delta", 100*screened_loss(delta_at(0.0)), "%")
show("Loss with screening, frequency average",
     100*screened_average, "%")
show("Mean distance of removed atoms", mean_removed, "nm")
show("Retardation weakening there", 100*(1 - retarded), "%")
show("Vacuum gap", vacuum_gap, "nm")
show("Gain from nearest image slab", 100*image_gain, "%")
show("Loss minus image gain", 100*(loss - image_gain), "%")
print("checks complete")
```

Printed output:

```
Height z: 0.3 nm
Kept thickness D: 0.9 nm
Distance s = z + D: 1.2 nm
Atom density n: 50 nm^-3
Pair coefficient C6 used: 0.2 meV nm^6
Molecule polarizability volume: 0.008 nm^3
Substrate atom polarizability volume: 0.003752 nm^3
Oscillator energy: 10 eV
C6 from oscillator model: 0.2251 meV nm^6
Half-space attraction: 193.9 meV
Slab attraction: 190.9 meV
Lost attraction: 3.03 meV
Lost fraction, formula: 1.5625 %
Lost fraction, quadrature: 1.5625 %
Lost fraction of force: 0.3906 %
Thickness for 1 % loss: 1.092 nm
Thickness for 0.1 % loss: 2.7 nm
Temperature: 500 K
Thermal energy kT: 43.09 meV
Lost attraction / kT: 0.07033
Residence time, half-space / slab: 1.073
Cluster radius: 0.9 nm
Cluster side loss: 4.364 %
Cluster total loss: 5.927 %
Layer spacing: 0.15 nm
Kept layers: 6
Height above top nuclei h: 0.375 nm
Half-space attraction, discrete planes: 173.7 meV
Loss, discrete planes: 1.731 %
Loss, lowest over sampled sites: 1.626 %
Loss, highest over sampled sites: 1.826 %
Loss if z is measured from nuclei: 0.9514 %
Damping radius: 0.3 nm
Damped half-space attraction: 174.6 meV
Loss with damping: 1.735 %
C8/C6: 0.1 nm^2
C8 / C6 half-space energy ratio: 0.4444
Loss with C8 term: 1.112 %
Molecular half-spread: 0.1 nm
Loss with spread molecule: 0.8579 %
Static relative permittivity: 12
Solid resonance energy: 4.629 eV
Static reflection Delta: 0.8462
Loss at static Delta: 0.5257 %
Loss with screening, frequency average: 0.9066 %
Mean distance of removed atoms: 2.4 nm
Retardation weakening there: 0.4195 %
Vacuum gap: 1.5 nm
Gain from nearest image slab: 1.271 %
Loss minus image gain: 0.2915 %
checks complete
```
